# Current and atomic forces in a disordered wire by recursive Green functions: test program

```python
"""Current and atomic forces in a disordered tight-binding wire.

Result under test: recursive Green functions give the density matrix rho of
a wire between two leads; the flow (4/hbar) Im(H_ji rho_ij), summed over the
bonds of any cut between the leads, is the same for all cuts, and the force
on an atom is -2 Tr(rho dH/dR), the factor 2 being spin.
Symbols: H Hamiltonian (eV), pos atomic positions (nm), eps on-site levels,
shifts = level shifts of the left and right lead, eV = mu_left - mu_right,
A_L = G Gamma_L G^dagger = spectral matrix of states arriving from the left.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import fsolve

W, N = 4, 16                  # atoms per slice, slices
FIRST, LAST = 3, 13           # disordered slices FIRST .. LAST-1
t0, a = 1.0, 0.3              # hopping (eV), spacing (nm)
filling = 0.7                 # electrons per atom
bias = 0.1                    # eV
spread_box = 0.1 * a          # each coordinate displaced within +- this
AMP = const.e**2 / const.hbar  # ampere per eV of flow
PN = const.e / 1e-9 * 1e12     # piconewton per eV/nm
kT = const.k * 300 / const.e


def lead_rows(edge_inner):
    """Levels, modes and charges of an ideal wire with chemical potential 0."""
    edge, inner = edge_inner
    rows = np.array([edge, inner, inner, edge])
    h = np.diag(rows) - t0 * (np.eye(W, k=1) + np.eye(W, k=-1))
    levels, modes = np.linalg.eigh(h)
    k_fermi = np.arccos(np.clip(levels / (2 * t0), -1, 1))
    return rows, levels, modes, 2 / np.pi * modes**2 @ k_fermi


solution = fsolve(lambda p: lead_rows(p)[3][:2] - filling, [0.72, 0.72],
                  xtol=1e-13)
row_levels, lead_levels, U, lead_charge = lead_rows(solution)
assert np.max(np.abs(lead_charge - filling)) < 1e-9
channels = int(np.sum(np.abs(lead_levels) < 2 * t0))


def bond_pairs(slices):
    index = np.arange(slices * W).reshape(slices, W)
    i = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    j = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    return i, j


def hamiltonian(pos, eps):
    i, j = bond_pairs(len(pos))
    flat = pos.reshape(-1, 2)
    d = np.linalg.norm(flat[i] - flat[j], axis=1)
    H = np.diag(np.asarray(eps, float).ravel())
    H[i, j] = H[j, i] = -t0 * (a / d)**2
    return H


def self_energy(z, shift):
    x = (z[:, None] - shift - lead_levels) / (2 * t0)
    lam = 1 / (x + np.sqrt(x - 1) * np.sqrt(x + 1))
    return np.einsum('im,em,jm->eij', U, t0 * lam, U)


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def block(n):
    return slice(n * W, (n + 1) * W)


def sweep(z, H, shifts):
    """Recursive Green functions for a whole array of energies z."""
    slices = len(H) // W
    sig_left, tail = self_energy(z, shifts[0]), self_energy(z, shifts[1])
    right = [None] * slices
    for n in reversed(range(slices)):
        m = z[:, None, None] * np.eye(W) - H[block(n), block(n)] - tail
        if n == 0:
            m = m - sig_left
        right[n] = np.linalg.inv(m)
        if n > 0:
            V = H[block(n - 1), block(n)]
            tail = V @ right[n] @ V.T
    diag, column, lower = [right[0]], [right[0]], []
    for n in range(slices - 1):
        step = right[n + 1] @ H[block(n + 1), block(n)]
        lower.append(step @ diag[n])
        column.append(step @ column[n])
        diag.append(right[n + 1]
                    + lower[n] @ H[block(n), block(n + 1)] @ right[n + 1])
    return diag, lower, column, 1j * (sig_left - dagger(sig_left))


def assemble(diag, lower):
    M = np.zeros((len(diag) * W,) * 2, complex)
    for n, d in enumerate(diag):
        M[block(n), block(n)] = d
    for n, low in enumerate(lower):
        M[block(n + 1), block(n)] = low
        M[block(n), block(n + 1)] = dagger(low)
    return M


def left_spectrum(z, weights, H, shifts):
    """Weighted energy sum of A_L, blocks on and next to the diagonal."""
    _, _, col, gamma = sweep(np.asarray(z, complex), H, shifts)
    w = np.asarray(weights)[:, None, None]
    diag = [(w * (c @ gamma @ dagger(c))).sum(0) for c in col]
    lower = [(w * (c2 @ gamma @ dagger(c1))).sum(0)
             for c1, c2 in zip(col[:-1], col[1:])]
    return assemble(diag, lower)


def contour(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (1 + x) / (1 - x), 2 * w / (1 - x)**2


def window(mu, eV, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return mu + 0.5 * eV * x, 0.5 * eV * w


def density(H, mu, eV, shifts, n_y=60, n_e=20):
    y, wy = contour(n_y)
    diag, lower, _, _ = sweep(mu - eV / 2 + 1j * y, H, shifts)

    def integral(g):
        return np.einsum('e,eij->ij', wy, g.real) / np.pi
    rho = assemble([0.5 * np.eye(W) + integral(g) for g in diag],
                   [integral(g) for g in lower])
    if eV != 0:
        E, wE = window(mu, eV, n_e)
        rho = rho + left_spectrum(E, wE / (2 * np.pi), H, shifts)
    return rho


def charges(rho):
    return 2 * np.diag(rho).real


def flow(rho, H, left):
    """2 Im sum H_ji rho_ij over bonds from the left set to the rest."""
    return 2 * np.imag(np.sum(H[np.ix_(~left, left)]
                              * rho[np.ix_(left, ~left)].T))


def straight_cut(n):
    return np.arange(N * W) < (n + 1) * W


def cut_currents(rho, H):
    return np.array([2 * AMP * flow(rho, H, straight_cut(n))
                     for n in range(N - 1)])


def forces(rho, pos):
    i, j = bond_pairs(len(pos))
    flat = pos.reshape(-1, 2)
    vec = flat[i] - flat[j]
    d = np.linalg.norm(vec, axis=1)
    slope = 2 * t0 * a**2 / d**3
    pull = (-4 * rho[i, j].real * slope / d)[:, None] * vec
    F = np.zeros_like(flat)
    np.add.at(F, i, pull)
    np.add.at(F, j, -pull)
    return F.reshape(pos.shape)


def neutral_levels(pos, eV, shifts, start):
    """Newton search for levels that leave every atom neutral."""
    eps = start.copy()
    y, wy = contour(60)
    z = 1j * y
    sig_l, sig_r = self_energy(z, shifts[0]), self_energy(z, shifts[1])
    for _ in range(80):
        H = hamiltonian(pos, eps)
        excess = charges(density(H, 0.0, eV, shifts)) - filling
        if np.max(np.abs(excess)) < 1e-10:
            return eps
        M = z[:, None, None] * np.eye(N * W) - H
        M[:, :W, :W] -= sig_l
        M[:, -W:, -W:] -= sig_r
        G = np.linalg.inv(M)
        chi = 2 / np.pi * np.einsum('e,eij->ij', wy, (G * G).real)
        step = np.clip(np.linalg.solve(chi, excess), -0.3, 0.3)
        eps = eps - step.reshape(eps.shape)
    raise AssertionError("neutrality not reached")


def wave_matching(E, H, shifts):
    """Scattering states from the left by matching waves, no Green function."""
    S = len(H)

    def wave_number(levels):
        k = np.arccos((levels - E) / (2 * t0) + 0j)
        return np.where(k.imag < -1e-12, -k, k)
    eL, eR = lead_levels + shifts[0], lead_levels + shifts[1]
    kL, kR = wave_number(eL), wave_number(eR)
    A = np.zeros((S + 2 * W,) * 2, complex)
    rhs = np.zeros((S + 2 * W, W), complex)
    A[:W, :W] = np.diag(E - eL + t0 * np.exp(1j * kL))
    A[:W, W:2 * W] = t0 * U.T
    rhs[:W] = -np.diag(E - eL + t0 * np.exp(-1j * kL))
    A[W:-W, W:-W] = E * np.eye(S) - H
    A[W:2 * W, :W] = t0 * U
    rhs[W:2 * W] = -t0 * U
    A[-2 * W:-W, -W:] = t0 * U
    A[-W:, -2 * W:-W] = t0 * U.T
    A[-W:, -W:] = np.diag(E - eR + t0 * np.exp(1j * kR))
    openL, openR = np.abs(kL.imag) < 1e-9, np.abs(kR.imag) < 1e-9
    sol = np.linalg.solve(A, rhs)[:, openL]
    vL = 2 * t0 * np.sin(kL[openL].real)
    vR = 2 * t0 * np.sin(kR[openR].real)
    psi = sol[W:-W]
    trans = np.sum(np.abs(sol[-W:][openR])**2 * vR[:, None] / vL)
    return (psi / vL) @ psi.conj().T, trans


# ---- geometry and neutral wire without bias
rng = np.random.default_rng(7)
ideal = a * np.stack(np.meshgrid(np.arange(N), np.arange(W), indexing='ij'),
                     axis=-1).astype(float)
pos = ideal.copy()
pos[FIRST:LAST] += rng.uniform(-spread_box, spread_box, (LAST - FIRST, W, 2))
ideal_eps = np.tile(row_levels, (N, 1))
zero = (0.0, 0.0)

# contour integral against the analytic filling of an ideal wire
ideal_rho = density(hamiltonian(ideal, ideal_eps), 0.0, 0.0, zero)
assert np.max(np.abs(charges(ideal_rho) - np.tile(lead_charge, N))) < 1e-8

eps0 = neutral_levels(pos, 0.0, zero, ideal_eps)
H0 = hamiltonian(pos, eps0)
F0 = forces(density(H0, 0.0, 0.0, zero), pos)
T0 = flow(left_spectrum([0.0], [1.0], H0, zero), H0, straight_cut(7))
lead_shift = 0.5 * bias * (1 - T0 / channels)
shifts = (lead_shift, -lead_shift)

# ---- wire under bias
epsV = neutral_levels(pos, bias, shifts, eps0)
HV = hamiltonian(pos, epsV)
rhoV = density(HV, 0.0, bias, shifts)
FV = forces(rhoV, pos)
dF = (FV - F0)[FIRST:LAST]
currents = cut_currents(rhoV, HV)
current = currents.mean()
cut_spread = np.ptp(currents) / current
assert cut_spread < 1e-10

# jagged cuts, which also cross transverse bonds
jagged_error = 0.0
for _ in range(20):
    reach = rng.integers(1, N - 2, W)
    left = (np.arange(N)[:, None] <= reach).ravel()
    jagged = 2 * AMP * flow(rhoV, HV, left)
    jagged_error = max(jagged_error, abs(jagged / current - 1))
assert jagged_error < 1e-10

# spectral matrix and current against wave matching
slice_of = np.arange(N * W) // W
near = np.abs(slice_of[:, None] - slice_of) <= 1
E_nodes, E_weights = window(0.0, bias, 20)
rho_window = np.zeros((N * W,) * 2, complex)
landauer, wave_error = 0.0, 0.0
for E, w in zip(E_nodes, E_weights):
    A_wave, trans = wave_matching(E, HV, shifts)
    A_green = left_spectrum([E], [1.0], HV, shifts)
    wave_error = max(wave_error, np.max(np.abs((A_wave - A_green)[near])))
    assert abs(flow(A_green, HV, straight_cut(5)) - trans) < 1e-8
    rho_window += w / (2 * np.pi) * A_wave
    landauer += 2 * const.e**2 / const.h * w * trans
assert wave_error < 1e-8
assert abs(landauer / current - 1) < 1e-8

# finer energy integrals
rho_fine = density(HV, 0.0, bias, shifts, n_y=120, n_e=40)
quad_error = np.max(np.abs(forces(rho_fine, pos) - FV))
assert quad_error < 1e-6
assert abs(cut_currents(rho_fine, HV).mean() / current - 1) < 1e-6

# force under bias: gradient of the grand potential plus window part
y, wy = contour(60)
z = -bias / 2 + 1j * y
sigL, sigR = self_energy(z, shifts[0]), self_energy(z, shifts[1])


def log_det(H):
    M = np.tile(H.astype(complex), (len(z), 1, 1))
    M[:, :W, :W] += sigL
    M[:, -W:, -W:] += sigR
    return np.linalg.slogdet(np.eye(N * W) - M / z[:, None, None])[1]


size = np.linalg.norm(dF, axis=2)
order = np.argsort(size.ravel())[::-1]
top = [np.unravel_index(q, size.shape) for q in order[:3]]
delta, force_error = 1e-4, 0.0
for n, row in top:
    for axis in range(2):
        plus, minus = pos.copy(), pos.copy()
        plus[n + FIRST, row, axis] += delta
        minus[n + FIRST, row, axis] -= delta
        Hp, Hm = hamiltonian(plus, epsV), hamiltonian(minus, epsV)
        d_omega = -2 / np.pi * np.sum(wy * (log_det(Hp) - log_det(Hm)))
        F_num = -d_omega / (2 * delta)
        F_num -= 2 * np.sum(rho_window.T * (Hp - Hm)).real / (2 * delta)
        force_error = max(force_error,
                          abs(F_num - FV[n + FIRST, row, axis]))
# central differences with a 1e-4 nm step err by about 1e-6 of the force
assert force_error < 5e-5

# what the cut test sees: absorption by a broadening eta
eta = 1e-3
A_eta = left_spectrum([1j * eta], [1.0], HV, shifts)
flow_in = flow(A_eta, HV, straight_cut(1))
flow_out = flow(A_eta, HV, straight_cut(13))
absorbed = 2 * eta * np.trace(A_eta[2 * W:14 * W, 2 * W:14 * W]).real
assert abs(flow_in - flow_out - absorbed) < 1e-9
assert absorbed / flow_in > 1e-4
# ... and a current operator with the hoppings of the ideal lattice
wrong = cut_currents(rhoV, hamiltonian(ideal, epsV))
wrong_spread = np.ptp(wrong) / current
assert wrong_spread > 1e-3
# what it does not see: an energy integral with a single node
single = cut_currents(density(HV, 0.0, bias, shifts, n_e=1), HV)
assert np.ptp(single) / single.mean() < 1e-10

# ---- reversed bias
back = (-lead_shift, lead_shift)
epsB = neutral_levels(pos, -bias, back, eps0)
FB = forces(density(hamiltonian(pos, epsB), 0.0, -bias, back), pos)
even = 0.5 * (FV + FB - 2 * F0)[FIRST:LAST]

# ---- neglected effects
x, w = np.polynomial.legendre.leggauss(24)
x, w = 10 * x, 10 * w
w = w / (4 * np.cosh(x / 2)**2)
w /= w.sum()
F_hot, I_hot = np.zeros_like(pos), 0.0
for xi, wi in zip(x, w):
    r = density(HV, kT * xi, bias, shifts)
    F_hot += wi * (forces(r, pos)
                   - forces(density(H0, kT * xi, 0.0, zero), pos))
    I_hot += wi * cut_currents(r, HV).mean()
hot_change = np.linalg.norm(F_hot[FIRST:LAST] - dF, axis=2).max()

ramp = np.linspace(lead_shift, -lead_shift, N)[:, None]
rho_ramp = density(hamiltonian(pos, eps0 + ramp), 0.0, bias, shifts)
dF_ramp = (forces(rho_ramp, pos) - F0)[FIRST:LAST]
ramp_change = np.linalg.norm(dF_ramp - dF, axis=2).max()
ramp_charge = np.max(np.abs(charges(rho_ramp) - filling))


def lead_layer_charge(eps, eV, sh):
    """Excess charge on the first lead slices, treated as part of the wire."""
    step = np.array([a, 0.0])
    longer = np.concatenate([ideal[:1] - step, pos, ideal[-1:] + step])
    levels = np.vstack([row_levels + sh[0], eps, row_levels + sh[1]])
    q = charges(density(hamiltonian(longer, levels), 0.0, eV, sh)) - filling
    assert np.max(np.abs(q[W:-W])) < 1e-8
    return np.concatenate([q[:W], q[-W:]])


q0 = lead_layer_charge(eps0, 0.0, zero)
qV = lead_layer_charge(epsV, bias, shifts)

mass, quantum = 50 * const.atomic_mass, 0.02 * const.e
vib = const.hbar**2 / (2 * mass * quantum) / np.tanh(0.02 / (2 * kT))
vib_rms = np.sqrt(vib) * 1e9
static_rms = spread_box / np.sqrt(3)

u = (epsV - eps0).mean(axis=1)
area_cm2 = W * a * a * 1e-14
print(f"slices, atoms per slice: {N}, {W}; disordered slices: {LAST-FIRST}")
print(f"spacing {a} nm, hopping {t0} eV, filling {filling} per atom")
print(f"largest displacement per coordinate: {spread_box:.3f} nm")
print(f"bias: {bias} V; open channels: {channels}")
print("lead levels, edge and inner row (eV):", np.round(row_levels[:2], 4))
print(f"range of neutral levels, no bias: {eps0.min():.3f} to "
      f"{eps0.max():.3f} eV")
hops = -H0[bond_pairs(N)]
print(f"range of hopping strengths: {hops.min():.3f} to {hops.max():.3f} eV")
print(f"transmission at zero bias: {T0:.4f}")
print(f"lead level shift: +-{1e3*lead_shift:.3f} meV")
print(f"potential change, first and last slice: {1e3*u[0]:.3f}, "
      f"{1e3*u[-1]:.3f} meV")
for n in (0, 4, 7, 10, 14):
    print(f"current through cut {n+1}|{n+2}: {1e6*currents[n]:.9f} uA")
print(f"relative spread over all {N-1} straight cuts: {cut_spread:.1e}")
print(f"largest relative deviation, 20 jagged cuts: {jagged_error:.1e}")
print(f"current from wave matching: {1e6*landauer:.9f} uA")
print(f"current density: {current/area_cm2:.3e} A/cm2")
print(f"largest error of A_L against waves: {wave_error:.1e} 1/eV")
print(f"flow lost with eta = 1 meV: {100*absorbed/flow_in:.3f} %")
print(f"spread with ideal hoppings in current: {100*wrong_spread:.2f} %")
print(f"single-node current: {1e6*single.mean():.6f} uA, spread "
      f"{np.ptp(single)/single.mean():.1e}")
print(f"largest band force without bias: "
      f"{np.linalg.norm(F0[FIRST:LAST], axis=2).max():.4f} eV/nm")
for n, row in top:
    fx, fy = dF[n, row]
    print(f"force change, slice {n+FIRST+1} row {row+1}: x {fx:.5f}, "
          f"y {fy:.5f} eV/nm")
print(f"largest force change: {size.max():.5f} eV/nm = "
      f"{PN*size.max():.3f} pN")
print(f"rms force change: {np.sqrt(np.mean(size**2)):.5f} eV/nm")
print(f"force error against finite differences: {force_error:.1e} eV/nm")
print(f"force error of energy integrals: {quad_error:.1e} eV/nm")
print(f"largest part even in bias: "
      f"{np.linalg.norm(even, axis=2).max():.5f} eV/nm")
print(f"300 K, frozen levels: current {1e6*I_hot:.4f} uA")
print(f"300 K, largest shift of force change: {hot_change:.5f} eV/nm")
print(f"linear potential: largest shift of force change "
      f"{ramp_change:.5f} eV/nm")
print(f"linear potential: largest excess charge {ramp_charge:.5f} e")
print(f"first lead atoms, largest excess without bias: "
      f"{np.max(np.abs(q0)):.5f} e")
print(f"first lead atoms, largest change by bias: "
      f"{np.max(np.abs(qV-q0)):.5f} e")
print(f"rms displacement per axis: static {static_rms:.4f} nm, thermal "
      f"{vib_rms:.4f} nm")
print("  (thermal: 300 K, rough 50 u and 20 meV)")
print(f"thermal/static mean-square ratio: {(vib_rms/static_rms)**2:.3f}")
print("checks complete")
```

Printed output:

```
slices, atoms per slice: 16, 4; disordered slices: 10
spacing 0.3 nm, hopping 1.0 eV, filling 0.7 per atom
largest displacement per coordinate: 0.030 nm
bias: 0.1 V; open channels: 3
lead levels, edge and inner row (eV): [0.7712 0.6449]
range of neutral levels, no bias: 0.430 to 1.167 eV
range of hopping strengths: 0.778 to 1.524 eV
transmission at zero bias: 2.7156
lead level shift: +-4.741 meV
potential change, first and last slice: 3.938, -2.310 meV
current through cut 1|2: 20.973153858 uA
current through cut 5|6: 20.973153858 uA
current through cut 8|9: 20.973153858 uA
current through cut 11|12: 20.973153858 uA
current through cut 15|16: 20.973153858 uA
relative spread over all 15 straight cuts: 3.2e-16
largest relative deviation, 20 jagged cuts: 4.4e-16
current from wave matching: 20.973153858 uA
current density: 5.826e+09 A/cm2
largest error of A_L against waves: 2.0e-15 1/eV
flow lost with eta = 1 meV: 1.631 %
spread with ideal hoppings in current: 29.39 %
single-node current: 21.014207 uA, spread 4.8e-16
largest band force without bias: 10.0764 eV/nm
force change, slice 9 row 2: x -0.06874, y -0.02861 eV/nm
force change, slice 11 row 4: x 0.06463, y -0.00592 eV/nm
force change, slice 10 row 4: x -0.06131, y 0.00999 eV/nm
largest force change: 0.07446 eV/nm = 11.929 pN
rms force change: 0.03692 eV/nm
force error against finite differences: 5.7e-06 eV/nm
force error of energy integrals: 8.9e-15 eV/nm
largest part even in bias: 0.01193 eV/nm
300 K, frozen levels: current 20.8698 uA
300 K, largest shift of force change: 0.00887 eV/nm
linear potential: largest shift of force change 0.05875 eV/nm
linear potential: largest excess charge 0.00550 e
first lead atoms, largest excess without bias: 0.00900 e
first lead atoms, largest change by bias: 0.00226 e
rms displacement per axis: static 0.0173 nm, thermal 0.0075 nm
  (thermal: 300 K, rough 50 u and 20 meV)
thermal/static mean-square ratio: 0.189
checks complete
```
